# Wagner's Active-to-Passive Oxygen Threshold for Silicon in a Gas Boundary Layer

## Scaling fixes the form

A bare silicon surface is swept by an inert carrier gas containing a little O$_2$. In active oxidation the oxygen that arrives leaves again as SiO vapour, and the surface stays bare. We seek the bulk oxygen pressure $p_{th}$ above which this state can no longer keep solid SiO$_2$ from being stable on the silicon.

Let O denote O$_2$ and S denote SiO, with diffusivities $D_O$ and $D_S$ in the carrier. Let $p^*$ be the SiO pressure in equilibrium with Si and SiO$_2$ together. When both gases are dilute, their transport equations are linear in their pressures. If the oxygen pressure at the wall is negligible, a condition examined below, $p^*$ is the one pressure that sets the scale of the threshold. Hence

$$p_{th}=p^*\,\Phi, \tag{1}$$

where $\Phi$ is a dimensionless function of the diffusivity ratio and of the flow.

For a uniform stream of speed $U$ along the wall (plug flow), $\Phi$ follows from a scaling symmetry. Let $x$ run downstream from the leading edge and $y$ away from the wall. Each partial pressure obeys

$$U\frac{\partial p}{\partial x}=D\frac{\partial^2 p}{\partial y^2}. \tag{2}$$

Setting $y=\sqrt D\,Y$ removes $D$ from the equation. The flux, however, contains $D\,\partial p/\partial y=\sqrt D\,\partial p/\partial Y$. For equal pressure differences the two gases therefore have fluxes in the ratio $\sqrt{D_S}:\sqrt{D_O}$. Each O$_2$ that arrives must leave as two SiO, so a bulk oxygen pressure $p_O$ and a wall SiO pressure $p_{S,w}$ satisfy $2\sqrt{D_O}\,p_O=\sqrt{D_S}\,p_{S,w}$. At the threshold $p_{S,w}=p^*$, and

$$p_{th}=\frac12\left(\frac{D_S}{D_O}\right)^{1/2}p^*. \tag{3}$$

This is Wagner's formula. The factor $1/2$ comes from stoichiometry, the square root from the flow model. The following sections supply the thermodynamics, solve the transport problem, and show what replaces the square root in other layers.

## Equilibrium at the wall

The gases are ideal, the temperature $T$ is uniform, and $p^\circ=1$ bar. For

$$\mathrm{Si(s)+SiO_2(s)\rightleftharpoons 2\,SiO(g)} \tag{4}$$

let $\Delta G_1=\Delta H_1-T\Delta S_1$ be the standard Gibbs energy per mole of reaction as written. The pure solids have unit activity. Two moles of gas are formed, so equilibrium requires $0=\Delta G_1+2RT\ln(p^*/p^\circ)$, or

$$p^*=p^\circ\exp\left(-\frac{\Delta G_1}{2RT}\right). \tag{5}$$

At another wall pressure $p_{S,w}$, the Gibbs energy change of the reverse reaction, which deposits SiO$_2$ on silicon, is

$$-\Delta G_1-2RT\ln\frac{p_{S,w}}{p^\circ}=-2RT\ln\frac{p_{S,w}}{p^*}. \tag{6}$$

It is negative when $p_{S,w}>p^*$. SiO at the wall thus has no tendency to deposit a scale as long as $p_{S,w}<p^*$. Above $p^*$ the scale is favoured, although a nucleation barrier may delay it.

The O$_2$ pressure in equilibrium with both solids follows from

$$\mathrm{Si(s)+O_2(g)\rightleftharpoons SiO_2(s)},\qquad p_{O,w}^*=p^\circ\exp\left(\frac{\Delta G_2}{RT}\right). \tag{7}$$

The positive sign in the exponent arises because the gas is a reactant: $0=\Delta G_2-RT\ln(p_{O,w}^*/p^\circ)$. The pressure $p_{O,w}^*$ measures the oxygen activity of the surface when both solids coexist. We assume that oxygen adsorbed on the silicon is in equilibrium with the SiO at the wall. This requires the net SiO flux to be small compared with the separate rates at which SiO is adsorbed and desorbed. Let $p_{O,w}$ be the O$_2$ pressure that would correspond to the same oxygen activity. Mass action for Si + ½O$_2$ = SiO makes $p_{S,w}/p_{O,w}^{1/2}$ constant at fixed $T$, so that

$$p_{O,w}=p_{O,w}^*\left(\frac{p_{S,w}}{p^*}\right)^2. \tag{8}$$

Below the threshold the oxygen activity of the surface is thus too low for SiO$_2$ to be stable there.

The actual O$_2$ pressure in the gas at the wall is much higher than $p_{O,w}$, because molecules must strike the surface to supply the flux. Suppose that a fraction $\alpha$ of the impacts leads to reaction. At a wall pressure $p$, kinetic theory gives an uptake $\alpha p/(2\pi MRT)^{1/2}$, where $M$ is the molar mass of O$_2$. Equating this to the flux $k_Op_O/RT$, with the mass-transfer coefficient $k_O$ defined in (9), gives a ratio of wall to bulk pressure of about $(k_O/\alpha)(2\pi M/RT)^{1/2}$. We assume that this ratio is small and set the wall pressure to zero in the transport problem. If too few impacts react, oxygen accumulates at the wall and this step fails.

## The oxygen balance

Let $J_O$ be the molar flux of O$_2$ to the wall and $J_S$ that of SiO away from it, both counted positive. Define mass-transfer coefficients $k_O$ and $k_S$ by

$$J_O=\frac{k_O\,p_O}{RT},\qquad J_S=\frac{k_S\,p_{S,w}}{RT}. \tag{9}$$

The first uses the vanishing oxygen pressure at the wall, the second the absence of SiO from the bulk gas. With no scale growing and no oxygen dissolving in the silicon, oxygen atoms arrive and leave at equal rates:

$$2J_O=J_S. \tag{10}$$

Inserting (9) and cancelling $RT$ gives

$$p_{S,w}=2\,\frac{k_O}{k_S}\,p_O. \tag{11}$$

The wall SiO pressure rises in proportion to the bulk oxygen pressure. It reaches $p^*$ at

$$p_{th}=\frac12\,\frac{k_S}{k_O}\,p^*. \tag{12}$$

This result holds for any dilute layer in which (9) applies. If SiO escapes easily, $k_S$ is large and the surface tolerates more oxygen. If oxygen is supplied easily, $k_O$ is large and the threshold falls. A factor common to both coefficients cancels.

## Plug flow and the square root

Equation (2) neglects diffusion along the stream. The layer thickness is of order $(Dx/U)^{1/2}$, so the neglected term is smaller than the retained one by a factor of order $D/(Ux)$. Close to the leading edge, where $x$ is comparable with $D/U$, the neglected term matters and the pressure profiles found below are inaccurate.

Try $p=F(\zeta)$ with $\zeta=\tfrac12 y\,(U/Dx)^{1/2}$. Then

$$\frac{\partial p}{\partial x}=-\frac{\zeta}{2x}F',\qquad \frac{\partial^2p}{\partial y^2}=\frac{U}{4Dx}F''. \tag{13}$$

Substitution in (2) and multiplication by $4x/U$ give $F''+2\zeta F'=0$. Hence $F'\propto e^{-\zeta^2}$. The boundary values select

$$p_{O_2}=p_O\,\mathrm{erf}\,\zeta_O,\qquad p_{SiO}=p_{S,w}\,(1-\mathrm{erf}\,\zeta_S), \tag{14}$$

where each $\zeta$ contains its own diffusivity. Since $\mathrm{erf}'(0)=2/\sqrt\pi$, the wall gradient of $\mathrm{erf}\,\zeta$ is $(2/\sqrt\pi)\cdot\tfrac12(U/Dx)^{1/2}$. Multiplication by $D$ gives the local coefficient

$$k(x)=\left(\frac{DU}{\pi x}\right)^{1/2}. \tag{15}$$

Its mean over a plate of length $L$ is

$$\bar k=\frac1L\int_0^L k\,dx=2\left(\frac{DU}{\pi L}\right)^{1/2}, \tag{16}$$

because $\int_0^L x^{-1/2}dx=2L^{1/2}$. Either coefficient gives $k_S/k_O=(D_S/D_O)^{1/2}$, and (12) becomes (3).

The solution for SiO assumed a uniform wall pressure, which must be reconciled with the balance (10) at each point. Both fluxes vary as $x^{-1/2}$, so the balance is satisfied for all $x$ by the single value $p_{S,w}=2(D_O/D_S)^{1/2}p_O$. In this model the whole plate reaches the threshold together, even though the fluxes are largest near the front. This uniformity rests on the two wall assumptions, a perfect oxygen sink and equilibrium between adsorbed oxygen and SiO. Both weaken toward the leading edge, where the local coefficient (15) grows as $x^{-1/2}$. With finite reaction probabilities the surface state varies with $x$, and one part of the plate reaches the threshold before the rest.

The same result can be put in terms of effective film thicknesses $\delta=D/\bar k$:

$$\delta=\frac12\left(\frac{\pi DL}{U}\right)^{1/2},\qquad \frac{\delta_S}{\delta_O}=\left(\frac{D_S}{D_O}\right)^{1/2}. \tag{17}$$

The more slowly diffusing gas has a thinner layer, which partly offsets its smaller diffusivity. Giving both gases the same $\delta$ would discard this compensation.

## A laminar layer with no slip

Gas at a solid wall is at rest, so plug flow is an idealization. Consider a steady laminar layer of kinematic viscosity $\nu$ on a flat plate, with no streamwise pressure gradient. Let

$$\eta=y\left(\frac{U}{\nu x}\right)^{1/2},\qquad \psi=(\nu Ux)^{1/2}f(\eta), \tag{18}$$

where $\psi$ is the stream function. The velocities are

$$u=\frac{\partial\psi}{\partial y}=Uf',\qquad v=-\frac{\partial\psi}{\partial x}=\frac12\left(\frac{\nu U}{x}\right)^{1/2}(\eta f'-f). \tag{19}$$

For any function $P(\eta)$, using $\partial\eta/\partial x=-\eta/2x$,

$$u\frac{\partial P}{\partial x}+v\frac{\partial P}{\partial y}=\frac{U}{2x}\left[-\eta f'+\eta f'-f\right]P'=-\frac{U}{2x}fP'. \tag{20}$$

Diffusion with coefficient $D$ contributes $D\,\partial^2P/\partial y^2=(DU/\nu x)P''$. For momentum, $P=f'$ and $D$ is replaced by $\nu$. For a dilute gas, $P$ is its pressure, scaled to rise from 0 at the wall to 1 in the bulk. Therefore

$$f'''+\tfrac12ff''=0,\qquad P''+\tfrac12\,Sc\,fP'=0,\qquad Sc=\frac{\nu}{D}, \tag{21}$$

with $f(0)=f'(0)=0$ and $f'(\infty)=1$. Integrating the second equation once gives $P'=g\,e^{-Sc\,\Theta}$, where $\Theta(\eta)=\tfrac12\int_0^\eta f\,d\eta'$. The total rise of $P$ is 1, so

$$\frac1{g(Sc)}=\int_0^\infty e^{-Sc\,\Theta}\,d\eta,\qquad k(x)=D\,g(Sc)\left(\frac{U}{\nu x}\right)^{1/2}. \tag{22}$$

SiO is described by $1-P$, which has the same gradient magnitude. The fluxes again vary as $x^{-1/2}$, the wall SiO pressure is again uniform, and the mean coefficient is twice the local value at $L$. Equation (12) gives

$$p_{th}=\frac12\,\frac{D_S\,g(\nu/D_S)}{D_O\,g(\nu/D_O)}\,p^*. \tag{23}$$

The flow speed and plate length have cancelled, but the viscosity remains.

To compare with Wagner's exponent, define $n=d\ln k/d\ln D$ at fixed $\nu$. Since $Sc\propto1/D$, equation (22) gives

$$n=1-\frac{d\ln g}{d\ln Sc}=1-Sc\,\langle\Theta\rangle, \tag{24}$$

where $\langle\cdot\rangle$ is an average with weight $e^{-Sc\,\Theta}$. Integrating $\int_0^\infty e^{-Sc\,\Theta}d\eta$ by parts gives $Sc\,\langle\eta\Theta'\rangle=1$. Bounds on $\eta\Theta'/\Theta$ therefore bound $n$.

The first equation of (21) gives $f''=f''(0)\,e^{-\Theta}>0$, so $f$ is convex. As $f(0)=0$, its graph lies below the chord from the origin, hence $\int_0^\eta f\,d\eta'\le\eta f/2$ and $\eta\Theta'\ge2\Theta$. Also $f'''\le0$, so $f'$ is concave and $f'\ge\eta f''$. This says that $2f-\eta f'$ has a non-negative derivative. It starts from zero, so it is itself non-negative. But it is the derivative of $3\int_0^\eta f\,d\eta'-\eta f$, which also starts from zero. Thus $\eta\Theta'\le3\Theta$. Together these bounds give $1/3\le Sc\,\langle\Theta\rangle\le1/2$, and

$$\frac12\le n\le\frac23. \tag{25}$$

Both ends are limiting cases. For $Sc\to0$ the concentration layer is much thicker than the velocity layer, so $f\simeq\eta$ and $\Theta\simeq\eta^2/4$ over most of it. The Gaussian integral gives $g\simeq(Sc/\pi)^{1/2}$, and (22) returns the plug-flow result (15). For $Sc\to\infty$ the concentration layer lies deep in the linear shear, where $f\simeq f''(0)\eta^2/2$ and $\Theta\simeq f''(0)\eta^3/12$. The width of the integrand then scales as $Sc^{-1/3}$, so $g\propto Sc^{1/3}$ and $k\propto D^{2/3}$.

## A stagnant film and the dilute limit

Suppose instead that both gases cross a stagnant layer of the same fixed thickness $\delta$. The dilute profiles are linear, $k=D/\delta$, and

$$p_{th}=\frac12\,\frac{D_S}{D_O}\,p^*. \tag{26}$$

This geometry also allows a check of diluteness. One mole of O$_2$ moves in for every two moles of SiO that move out, so the gas has a net outward drift. The two species also collide with each other. Let $j$ be the inward O$_2$ flux, $c$ the total molar concentration, and $D_{OS}$ the diffusivity of the O$_2$–SiO pair. The carrier has no net flux, since the wall neither absorbs nor emits it. With outward fluxes $N_O=-j$ and $N_S=2j$, and $s=jy/c$, the Maxwell–Stefan equations for the mole fractions are

$$\frac{dx_O}{ds}=\frac{1-x_O-x_S}{D_O}+\frac{x_S+2x_O}{D_{OS}}, \tag{27}$$

$$\frac{dx_S}{ds}=-\frac{2(1-x_O-x_S)}{D_S}-\frac{x_S+2x_O}{D_{OS}}. \tag{28}$$

The first terms describe drag against the carrier, the second drag between O$_2$ and SiO. At the wall $x_O=0$ and $x_S=x^*=p^*/p_{tot}$, where $p_{tot}$ is the total pressure. At the outer edge $x_S=0$.

To leading order $x_O=s/D_O$ and $x_S=x^*-2s/D_S$, so the edge is at $s_0=x^*D_S/2$. With $r=D_S/D_O$, the mean values across the film are $x^*/2$ for $x_S$ and $rx^*/4$ for $x_O$. Write $A=x^*(1/2+r/4)$ for the mean of $x_O+x_S$, and $B=x^*(1+r)/2$ for the mean of $x_S+2x_O$. Integrating (28) to the corrected edge $s_e$ gives

$$x^*=s_e\left[\frac{2(1-A)}{D_S}+\frac{B}{D_{OS}}\right]\;\Rightarrow\; s_e\simeq s_0\left[1+A-\frac{BD_S}{2D_{OS}}\right]. \tag{29}$$

Integrating (27) gives the bulk oxygen fraction $s_e[(1-A)/D_O+B/D_{OS}]$. Inserting $s_e$ and keeping first-order terms, $A$ cancels:

$$x_{O,th}\simeq\frac{D_S}{2D_O}x^*\left[1+\frac{x^*}{2}\left(1+\frac{D_S}{D_O}\right)\frac{D_O-D_S/2}{D_{OS}}\right]. \tag{30}$$

The relative correction to (26) is thus proportional to the SiO fraction at the wall. It was derived for the film, and its coefficient should not be transferred to the flowing layers.

## Loss of silicon below the threshold

Each SiO molecule carries away one silicon atom. From (9) and (10), the silicon loss in the active state is

$$J_{Si}=\frac{2k_Op_O}{RT}\quad(p_O<p_{th}),\qquad J_{Si,max}=\frac{k_Sp^*}{RT}. \tag{31}$$

The loss rises linearly with oxygen pressure up to the threshold. There its value depends on how fast SiO can escape and no longer contains $k_O$. The surface recedes at $V_mJ_{Si}$, where $V_m$ is the molar volume of silicon. For plug flow over a wall that remains a good oxygen sink and in exchange equilibrium with SiO, a higher stream speed leaves the threshold unchanged but raises the loss as $U^{1/2}$.

## A worked case at 1500 K

The following are round model parameters with silicon's stoichiometry, not measured silicon data. Take $\Delta H_1=700$ kJ/mol, $\Delta S_1=340$ J/(mol K), $\Delta H_2=-900$ kJ/mol and $\Delta S_2=-170$ J/(mol K). At 1500 K these give $\Delta G_1=700-510=190$ kJ/mol and $\Delta G_2=-900+255=-645$ kJ/mol. From (5),

$$p^*=10^5\exp\left(-\frac{190\,000}{2\times8.314\times1500}\right)\ \mathrm{Pa}=49.2\ \mathrm{Pa}. \tag{32}$$

Equation (7) gives $p_{O,w}^*=3.5\times10^{-18}$ Pa as the measure of surface oxygen activity at the threshold. The O$_2$ pressure in the gas at the wall is set by the impact rate instead. For the plug flow specified below, it is about 0.5% of the bulk value if one impact in ten reacts, so the wall is a good oxygen sink. If only one in a thousand reacts, the same estimate gives about 45%. This is no longer small, and the sink approximation fails. Both figures use the mean coefficient; the local ratio grows as $x^{-1/2}$ toward the leading edge. The same kinetic estimate for SiO, with a fraction $\alpha_S$ of impacts adsorbed, gives a ratio of net flux to adsorption rate of about $4\times10^{-4}/\alpha_S$ on average over the plate. Surface equilibrium with SiO therefore requires $\alpha_S$ well above $4\times10^{-4}$.

Let $D_O=2.5\times10^{-4}$ and $D_S=1.6\times10^{-4}$ m$^2$/s. Then $(D_S/D_O)^{1/2}=\sqrt{0.64}=0.80$, and Wagner's threshold is

$$p_{th}=\tfrac12\times0.80\times49.2\ \mathrm{Pa}=19.7\ \mathrm{Pa}=1.97\times10^{-4}\ \mathrm{bar}. \tag{33}$$

With $\nu=2.0\times10^{-4}$ m$^2$/s the Schmidt numbers are 0.80 for O$_2$ and 1.25 for SiO. The no-slip layer has $k_S/k_O=0.749$ and a threshold of 18.4 Pa. Its effective exponent is 0.65, close to the upper bound in (25). The common film has $k_S/k_O=0.64$ and a threshold of 15.7 Pa. Relative to Wagner's value, these thresholds are lower by about 6% and 20%.

Take $U=2$ m/s and $L=0.05$ m, so that $UL/\nu=500$. The ratio $D_O/(UL)$ is 0.0025, so streamwise diffusion is small over most of the plate. In plug flow, (16) gives mean coefficients of 0.113 m/s for O$_2$ and 0.0903 m/s for SiO. The effective thicknesses are 2.22 and 1.77 mm, in the ratio 0.80 required by (17).

A finite-difference solution of the coupled transport equations, with the balance (10) imposed at each position, tests the uniform wall pressure. In plug flow it gives $p_{S,w}/p_O=2.50$ both at a quarter of the plate length and at its end, in agreement with $2/0.80$. Its thresholds for plug and no-slip flow agree with those above to the digits quoted.

The silicon loss at the threshold in plug flow, averaged over the plate with the mean coefficient (16), is

$$J_{Si,max}=\frac{0.0903\times49.2}{8.314\times1500}=3.56\times10^{-4}\ \mathrm{mol/(m^2\,s)}. \tag{34}$$

With $V_m=1.2\times10^{-5}$ m$^3$/mol the surface recedes by 15.4 µm/h on average over the plate. The local rate varies as $x^{-1/2}$: it is half the mean at the trailing edge and exceeds the mean for $x<L/4$. The no-slip layer, with a mean $k_S$ of 0.0514 m/s, gives 8.8 µm/h. The no-slip value is a boundary-layer estimate, and at $UL/\nu=500$ corrections to that approximation need not be negligible. Between the two models as calculated, the loss changes far more than the threshold: the loss contains $k_S$ itself, whereas the threshold contains a ratio in which most of the change cancels.

At a total pressure of 1 bar, $x^*=4.9\times10^{-4}$. For $D_{OS}=2.0\times10^{-4}$ m$^2$/s the correction in (30) is

$$\frac{4.9\times10^{-4}}2\times1.64\times\frac{2.5-0.8}{2.0}=3.4\times10^{-4}, \tag{35}$$

or 0.034%, as found by integrating (27) and (28) numerically. At $x^*=0.1$ the numerical correction is 7.5%, against 7.0% from the first-order formula. The difference shows the onset of higher-order terms.

Temperature matters much more than these choices. For constant $\Delta H_1$ and $\Delta S_1$, equation (5) gives

$$\frac{d\ln p^*}{d(1/T)}=-\frac{\Delta H_1}{2R}=-4.21\times10^4\ \mathrm K. \tag{36}$$

With the diffusivity ratio held fixed, Wagner's threshold rises from 2.65 Pa at 1400 K to 114 Pa at 1600 K, a factor of 43. The remaining values are in the numerical output.

## Where the threshold ceases to apply

The derivation forbids SiO and O$_2$ from reacting in the gas. This is a kinetic assumption. For SiO + ½O$_2$ = SiO$_2$, solid SiO$_2$ is in equilibrium with the gas at the pressures $p^*$ and $p_{O,w}^*$. Mass action therefore gives the saturation ratio at any point in the gas, with the actual O$_2$ pressure there, as

$$\Sigma=\frac{p_{SiO}}{p^*}\left(\frac{p_{O_2}}{p_{O,w}^*}\right)^{1/2}. \tag{37}$$

In plug flow at Wagner's threshold, the profiles (14) give $p_{O_2}=0.41\,p_{th}$ at the height where $p_{SiO}=p^*/2$, and there $\Sigma=7.6\times10^8$. The mixed gas is strongly driven to form SiO$_2$ smoke. If smoke forms at an appreciable rate, both transport equations acquire sink terms, and the coefficients found above no longer apply.

The threshold also refers to a surface that starts bare. Once a continuous scale separates the silicon from the gas, arriving oxygen no longer meets silicon directly, and the wall conditions used here are lost. Lowering the oxygen pressure back through $p_{th}$ therefore need not remove the scale. That transition requires its own balance for the decomposition of SiO$_2$.

## Computed values

```
temperature: 1500 K
total pressure: 100000 Pa
reaction enthalpy Si+SiO2->2SiO: 700 kJ/mol
reaction entropy Si+SiO2->2SiO: 340 J/(mol K)
reaction enthalpy Si+O2->SiO2: -900 kJ/mol
reaction entropy Si+O2->SiO2: -170 J/(mol K)
Gibbs energy Si+SiO2->2SiO: 190 kJ/mol
Gibbs energy Si+O2->SiO2: -645 kJ/mol
D of O2 in carrier: 0.00025 m^2/s
D of SiO in carrier: 0.00016 m^2/s
D of O2-SiO pair: 0.0002 m^2/s
kinematic viscosity: 0.0002 m^2/s
flow speed: 2 m/s
plate length: 0.05 m
molar volume of silicon, model: 1.2e-05 m^3/mol
Reynolds number: 500
Schmidt number O2: 0.8
Schmidt number SiO: 1.25
equilibrium SiO pressure p_star: 49.19 Pa
p_star by free-energy minimization: 49.19 Pa
wall O2 pressure at threshold: 3.464e-18 Pa
k ratio SiO/O2, plug flow: 0.8
k ratio SiO/O2, no-slip flow: 0.7486
k ratio SiO/O2, common film: 0.64
Wagner threshold: 19.68 Pa
Wagner threshold converted: 1.968e-04 bar
no-slip threshold: 18.41 Pa
common-film threshold: 15.74 Pa
marched plug-flow threshold: 19.68 Pa
marched no-slip threshold: 18.41 Pa
marched wall SiO / bulk O2, plug, L/4: 2.5
marched wall SiO / bulk O2, plug, L: 2.5
effective D exponent, no-slip example: 0.6488
D exponent at Sc=1e-6: 0.5005
D exponent at Sc=1e4: 0.6667
alternative D of SiO in test: 0.0001 m^2/s
marched k ratio for alternative D: 0.6325
square-root k ratio for alternative D: 0.6325
SiO mole fraction at wall: 4.919e-04
film correction, example: 0.034 %
film correction, SiO fraction 0.1: 7.45 %
mean k of O2, plug flow: 0.1128 m/s
mean k of SiO, plug flow: 0.09027 m/s
effective thickness O2, plug: 2.216 mm
effective thickness SiO, plug: 1.772 mm
mean k of SiO, no-slip flow: 0.05138 m/s
maximum Si loss, plug flow: 3.560e-04 mol/(m^2 s)
maximum Si loss, no-slip flow: 2.026e-04 mol/(m^2 s)
maximum recession, plug: 15.38 um/h
maximum recession, no-slip: 8.754 um/h
SiO2 saturation ratio in gas: 8.427e+08
Wagner threshold at 1400 K: 2.651 Pa
Wagner threshold at 1600 K: 113.7 Pa
slope of ln p_star against 1/T: -42095 K
```
